# Low-temperature acoustic-phonon resistivity of a degenerate two-dimensional electron gas: a program that tests the result

```python
"""Acoustic-phonon resistivity of a degenerate two-dimensional electron gas.

Result under test: with bulk phonons and T far below the Bloch-Gruneisen
temperature, the resistivity varies as T^5 (deformation coupling) and T^3
(piezoelectric coupling); static Thomas-Fermi screening gives T^7 and T^5.

Symbols: Q = phonon wavevector, q = its part in the layer, alpha = angle of Q
from the layer normal, kF = Fermi wavevector, qTF = screening wavevector,
v = sound speed, Xi = deformation potential, e14 = piezoelectric constant,
b = Fang-Howard parameter of the layer (None means an ideally thin sheet).
Channels: DL deformation, PL piezo longitudinal, PT piezo transverse (both).
All internal quantities are in SI units.
"""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import zeta

hbar, kB, e = const.hbar, const.k, const.e
pi = np.pi

# Rough typical parameters of a GaAs heterojunction
mass = 0.067 * const.m_e
density = 3.0e15
eps_rel = 12.9
eps_s = eps_rel * const.epsilon_0
rho_m = 5320.0
Xi = 8.0 * e
e14 = 0.16
c11, c12, c44 = 119e9, 54e9, 59e9
b_layer = 3.0 / 10e-9            # mean distance 3/b = 10 nm
mobility_imp = 1.0e3             # m^2/Vs, impurity-limited
E_LO = 0.036 * e

# Isotropic (Voigt) averages of the elastic constants
aniso = c11 - c12 - 2 * c44
CL, CT = c11 - 0.4 * aniso, c44 + 0.2 * aniso
vL, vT = np.sqrt(CL / rho_m), np.sqrt(CT / rho_m)
speed = {"DL": vL, "PL": vL, "PT": vT}

kF = np.sqrt(2 * pi * density)
EF = (hbar * kF) ** 2 / (2 * mass)
vF = hbar * kF / mass
D0 = mass / (pi * hbar**2)
qTF = e**2 * D0 / (2 * eps_s)
h_piezo = e * e14 / eps_s


def thickness_screening(y):
    """Coulomb form factor of the Fang-Howard layer, y = q/b."""
    return (8 + 9 * y + 3 * y**2) / (8 * (1 + y) ** 3)


def coupling2(Q, s, channel, screened, b=None):
    """Squared coupling Lambda^2, s = sin(alpha), with optional screening."""
    c2 = 1 - s**2
    if channel == "DL":
        value = Xi**2 * Q**2
    elif channel == "PL":
        value = h_piezo**2 * 4.5 * s**4 * c2 + 0 * Q
    else:
        value = h_piezo**2 * (4 * s**2 * c2**2 + s**6 / 2) + 0 * Q
    q = Q * s
    form = 1.0
    if b is not None:
        value = value / (1 + Q**2 * c2 / b**2) ** 3
        form = thickness_screening(q / b)
    if screened:
        value = value * (q / (q + qTF * form)) ** 2
    return value


def unit_nodes(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (x + 1), 0.5 * w


NODE, WEIGHT = unit_nodes(200)


def reduced_rate(T, channel, screened, b=None):
    """Momentum relaxation rate from the derived double integral."""
    kth = kB * T / (hbar * speed[channel])
    theta_max = np.arcsin(min(1.0, 40 * kth / (2 * kF)))
    z_max = 40 * kth if b is None else min(40 * kth, 12 * b)
    q = (2 * kF * np.sin(theta_max * NODE**2))[:, None]
    wq = (2 * kF * theta_max * 2 * NODE * WEIGHT)[:, None]
    qz = (z_max * NODE**2)[None, :]
    wz = (z_max * 2 * NODE * WEIGHT)[None, :]
    Q = np.hypot(q, qz)
    occupation = 1 / (4 * np.sinh(Q / kth / 2) ** 2)
    lam2 = coupling2(Q, q / Q, channel, screened, b)
    total = np.sum(2 * wq * wz * q**2 * lam2 * occupation)
    return mass * total / (4 * pi**2 * hbar * rho_m * kF**3 * kB * T)


# (exponent, angular factor) of the low-temperature laws
LAW = {("DL", False): (5, pi / 2), ("DL", True): (7, 3 * pi / 8),
       ("PL", False): (3, 45 * pi / 256), ("PL", True): (5, 63 * pi / 512),
       ("PT", False): (3, 59 * pi / 256), ("PT", True): (5, 87 * pi / 512)}


def asymptotic_rate(T, channel, screened):
    n, angular = LAW[channel, screened]
    g2 = Xi**2 if channel == "DL" else h_piezo**2
    rate = (mass * g2 * angular * factorial(n) * zeta(n) * (kB * T) ** n
            / (4 * pi**2 * hbar * rho_m * kF**3
               * (hbar * speed[channel]) ** (n + 1)))
    return rate / qTF**2 if screened else rate


def golden_rule_rates(T, v, channels):
    """Friction on a drifted Fermi distribution, summed from the golden rule.

    Energy conservation fixes the electron momentum along q; the momentum
    across q is integrated through the electron energy EF + kB*T*t.
    """
    kth = kB * T / (hbar * v)
    xn, xw = unit_nodes(40)
    an, aw = unit_nodes(40)
    x = (28 * xn).reshape(-1, 1, 1, 1)
    alpha = (pi / 2 * an).reshape(1, -1, 1, 1)
    phi = (2 * pi * (np.arange(8) + 0.5) / 8).reshape(1, 1, -1, 1)
    t = np.arange(-42.0, 16.0).reshape(1, 1, 1, -1)
    Q, s = kth * x, np.sin(alpha)
    q, omega = Q * s, v * Q
    drift = 0.01 * kB * T / (hbar * kF)
    k_par = mass * omega / (hbar * q) - q / 2
    k_perp2 = kF**2 * (1 + t * kB * T / EF) - k_par**2
    allowed = k_perp2 > 0
    k_perp = np.sqrt(np.where(allowed, k_perp2, 1.0))
    N = 1 / np.expm1(x)
    line = 0.0
    for sign in (1, -1):
        ku = drift * (k_par * np.cos(phi) - sign * k_perp * np.sin(phi))
        ku_final = ku + drift * q * np.cos(phi)
        f_low = 1 / (np.exp(t - hbar * ku / (kB * T)) + 1)
        f_high = 1 / (np.exp(t + x - hbar * ku_final / (kB * T)) + 1)
        net = f_high * (1 - f_low) * (N + 1) - f_low * (1 - f_high) * N
        line = line + np.where(allowed, net / k_perp, 0.0)
    line = line.sum(axis=3) * mass * kB * T / hbar**2
    kernel = (line * np.cos(phi[..., 0])).sum(axis=2) * 2 * pi / 8
    Q, s, q, omega = (a[:, :, 0, 0] for a in (Q, s, q, omega))
    measure = (28 * kth * xw)[:, None] * (pi * aw)[None, :] * Q**2 * s
    result = {}
    for channel in channels:
        for screened in (False, True):
            m2 = hbar * coupling2(Q, s, channel, screened) / (2 * rho_m * omega)
            emission = (2 * pi / hbar * m2 * 2 / (4 * pi**2)
                        * mass / (hbar**2 * q) * kernel)
            force = np.sum(measure * hbar * q * emission) / (8 * pi**3)
            result[channel, screened] = force / (density * mass * drift)
    return result


def all_golden(T):
    result = golden_rule_rates(T, vL, ("DL", "PL"))
    result.update(golden_rule_rates(T, vT, ("PT",)))
    return result


def piezo_shape(beta, eta):
    """Longitudinal polarization / (e14 Q u) from the shear strains."""
    strain = (beta[..., :, None] * eta[..., None, :]
              + eta[..., :, None] * beta[..., None, :])
    P = np.stack([strain[..., 1, 2], strain[..., 0, 2], strain[..., 0, 1]], -1)
    return np.sum(beta * P, axis=-1)


def elastic_sum(C11, C12, C44, kind, screened):
    """Angular integral of coupling/v^(n+1) with true cubic sound waves."""
    n = LAW["DL" if kind == "D" else "PL", screened][0]
    an, aw = unit_nodes(40)
    alpha = (pi / 2 * an)[:, None]
    phi = (2 * pi * (np.arange(64) + 0.5) / 64)[None, :]
    beta = np.stack([np.sin(alpha) * np.cos(phi), np.sin(alpha) * np.sin(phi),
                     np.cos(alpha) + 0 * phi], -1)
    matrix = (C12 + C44) * beta[..., :, None] * beta[..., None, :]
    for i in range(3):
        matrix[..., i, i] = C44 + (C11 - C44) * beta[..., i] ** 2
    stiffness, vectors = np.linalg.eigh(matrix)
    total = 0.0
    for mode in range(3):
        eta = vectors[..., :, mode]
        shape = np.sum(beta * eta, -1) if kind == "D" else piezo_shape(beta, eta)
        v = np.sqrt(stiffness[..., mode] / rho_m)
        total = total + shape**2 / v ** (n + 1)
    power = 4 if screened else 2
    return np.sum(pi * aw * np.mean(np.sin(alpha) ** power * total, axis=1))


# ---- Test: azimuthal averages of the piezoelectric coupling
phi = 2 * pi * np.arange(16) / 16
for a in (0.4, 0.9, 1.3):
    s, c = np.sin(a), np.cos(a)
    beta = np.stack([s * np.cos(phi), s * np.sin(phi), c + 0 * phi], -1)
    e_a = np.stack([c * np.cos(phi), c * np.sin(phi), -s + 0 * phi], -1)
    e_p = np.stack([-np.sin(phi), np.cos(phi), 0 * phi], -1)
    AL = np.mean(piezo_shape(beta, beta) ** 2)
    AT = np.mean(piezo_shape(beta, e_a) ** 2 + piezo_shape(beta, e_p) ** 2)
    assert abs(AL * h_piezo**2 / coupling2(1.0, s, "PL", False) - 1) < 1e-10
    assert abs(AT * h_piezo**2 / coupling2(1.0, s, "PT", False) - 1) < 1e-10

# ---- Test: static polarizability is constant below 2kF and falls above it
def polarizability(y):
    """Static polarizability / D0 at q = y*kF from the sum over the disc."""
    half = lambda z: np.sqrt(max(0.0, 1 - z * z))
    if y < 2:
        integral = quad(half, -1, 1, weight="cauchy", wvar=-y / 2, limit=200)[0]
    else:
        integral = quad(lambda z: half(z) / (z + y / 2), -1, 1)[0]
    return 2 * integral / (pi * y)


for y in (0.3, 1.0, 1.7):
    assert abs(polarizability(y) - 1) < 1e-4
assert polarizability(3.0) < 0.9

# ---- Test: sheet Coulomb kernel and thickness factors (b = 1)
kernel_2d = quad(lambda z: 1 / (0.49 + z * z), -np.inf, np.inf)[0] / (2 * pi)
assert abs(kernel_2d - 1 / (2 * 0.7)) < 1e-7
cloud = lambda z: 0.5 * z * z * np.exp(-z)
re = quad(lambda z: cloud(z) * np.cos(1.3 * z), 0, 60, limit=200)[0]
im = quad(lambda z: cloud(z) * np.sin(1.3 * z), 0, 60, limit=200)[0]
assert abs(re**2 + im**2 - (1 + 1.3**2) ** -3) < 1e-7
layer = quad(lambda z: 1.4 / (0.49 + z * z) / (1 + z * z) ** 3,
             -np.inf, np.inf)[0] / (2 * pi)
assert abs(layer - thickness_screening(0.7)) < 1e-7

# ---- Test: golden-rule friction against the reduced integral; the neglected
# terms are of order v/vF times q/kF and kB*T/EF, below two per cent here
T_test = 0.2
direct = all_golden(T_test)
worst_direct = 0.0
for key, rate in direct.items():
    worst_direct = max(worst_direct, abs(rate / reduced_rate(T_test, *key) - 1))
assert worst_direct < 0.02, worst_direct

# ---- Test: exponents read from the golden-rule friction itself; the screened
# ones still carry a correction of order q/qTF
cold, warm = all_golden(0.01), all_golden(0.02)
slope = {}
for screened in (False, True):
    slope["D", screened] = np.log2(warm["DL", screened] / cold["DL", screened])
    slope["P", screened] = np.log2(
        (warm["PL", screened] + warm["PT", screened])
        / (cold["PL", screened] + cold["PT", screened]))
for key, n in ((("D", False), 5), (("P", False), 3),
               (("D", True), 7), (("P", True), 5)):
    assert abs(slope[key] - n) < 0.08, (key, slope[key])

# ---- Test: prefactors of the asymptotic laws
worst_law = 0.0
for key in LAW:
    ratio = reduced_rate(1e-3, *key) / asymptotic_rate(1e-3, *key)
    worst_law = max(worst_law, abs(ratio - 1))
assert worst_law < 0.01, worst_law

# ---- Test: high-temperature limit, linear in T
equipartition = (3 * mass * Xi**2 * kB * 300 * b_layer
                 / (16 * rho_m * vL**2 * hbar**3))
high_ratio = reduced_rate(300, "DL", False, b_layer) / equipartition
assert abs(high_ratio - 1) < 0.01, high_ratio

# ---- Test: cubic wave solver reproduces the isotropic angular factors
for screened in (False, True):
    n, J = LAW["DL", screened]
    got = elastic_sum(CL, CL - 2 * CT, CT, "D", screened)
    assert abs(got * vL ** (n + 1) / J - 1) < 1e-6
    n, JL = LAW["PL", screened]
    JT = LAW["PT", screened][1]
    expected = JL / vL ** (n + 1) + JT / vT ** (n + 1)
    got = elastic_sum(CL, CL - 2 * CT, CT, "P", screened)
    assert abs(got / expected - 1) < 1e-6

# ---- Worked example
to_ohm = mass / (density * e**2)
GROUP = {"D": ("DL",), "P": ("PL", "PT")}


def resistivity(T, kinds, screened, b=None):
    return to_ohm * sum(reduced_rate(T, ch, screened, b)
                        for kind in kinds for ch in GROUP[kind])


def exponent(T, kinds, screened, b=None):
    r = 1.02
    return np.log(resistivity(T * r, kinds, screened, b)
                  / resistivity(T / r, kinds, screened, b)) / (2 * np.log(r))


print(f"density {density*1e-4:.1e} cm^-2, mass {mass/const.m_e:.3f} m_e")
print(f"Xi {Xi/e:.1f} eV, e14 {e14:.2f} C/m^2, eps_r {eps_rel:.1f}")
print(f"mass density {rho_m:.0f} kg/m^3")
print(f"c11, c12, c44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"sound speeds L {vL:.0f}, T {vT:.0f} m/s")
print(f"kF {kF*1e-9:.4f}, qTF {qTF*1e-9:.4f} nm^-1")
print(f"EF {EF/e*1e3:.2f} meV = {EF/kB:.1f} K, vF {vF:.3e} m/s")
print(f"T_BG: L {2*hbar*vL*kF/kB:.2f} K, T {2*hbar*vT*kF/kB:.2f} K")
print(f"k_T at 1 K: L {kB/(hbar*vL)*1e-9:.4f}, T {kB/(hbar*vT)*1e-9:.4f} nm^-1")
print(f"golden rule vs reduced, {T_test} K: max dev {100*worst_direct:.2f} %")
print(f"reduced vs power laws, 1 mK: max dev {100*worst_law:.2f} %")
print(f"high-T linear law at 300 K: ratio {high_ratio:.4f}")
print("golden-rule exponents, 0.01 to 0.02 K:")
print(f"  bare D {slope['D', False]:.3f}, P {slope['P', False]:.3f}")
print(f"  screened D {slope['D', True]:.3f}, P {slope['P', True]:.3f}")
print("power-law coefficients, rho = C (T/1 K)^n:")
for screened in (False, True):
    for kind in "DP":
        C = to_ohm * sum(asymptotic_rate(1.0, ch, screened)
                         for ch in GROUP[kind])
        n = LAW[GROUP[kind][0], screened][0]
        print(f"  {kind} {'screened' if screened else 'bare'}: "
              f"n={n}, C={C:.3e} ohm")
print("local exponents, thin sheet: T(K) D P | screened D P")
for T in (0.01, 0.03, 0.1, 0.3, 1.0, 3.0, 10.0):
    row = [exponent(T, k, sc) for sc in (False, True) for k in "DP"]
    print(f"  {T:5.2f}  {row[0]:.2f} {row[1]:.2f} | {row[2]:.2f} {row[3]:.2f}")
print(f"layer: mean distance {3/b_layer*1e9:.0f} nm, b {b_layer*1e-9:.2f} nm^-1")
print("screened, with thickness: T(K) rho_D rho_P (ohm) mu(cm2/Vs) n_total")
for T in (0.1, 0.3, 1.0, 3.0, 10.0):
    rD = resistivity(T, "D", True, b_layer)
    rP = resistivity(T, "P", True, b_layer)
    mu = 1e4 / (density * e * (rD + rP))
    print(f"  {T:5.2f} {rD:.3e} {rP:.3e} {mu:.2e} "
          f"{exponent(T, 'DP', True, b_layer):.2f}")
print("thickness effect, rho(layer)/rho(thin), screened total:")
for T in (0.3, 1.0, 10.0):
    ratio = resistivity(T, "DP", True, b_layer) / resistivity(T, "DP", True)
    print(f"  {T:.1f} K: {ratio:.3f}")
print("elastic anisotropy, cubic/isotropic prefactor:")
for screened in (False, True):
    ratios = [elastic_sum(c11, c12, c44, k, screened)
              / elastic_sum(CL, CL - 2 * CT, CT, k, screened) for k in "DP"]
    print(f"  {'screened' if screened else 'bare'}: "
          f"D {ratios[0]:.2f}, P {ratios[1]:.2f}")
rho_imp = 1 / (density * e * mobility_imp)
path = vF * mobility_imp * mass / e
print(f"impurity mobility {mobility_imp*1e4:.0e} cm2/Vs: rho {rho_imp:.3f} ohm")
print(f"mean free path {path*1e6:.1f} um, k_T*path (L, 0.1 K) "
      f"{kB*0.1/(hbar*vL)*path:.0f}")
print(f"v/vF: L {vL/vF:.4f}, T {vT/vF:.4f}")
print(f"kB*T/EF: 1 K {kB/EF:.4f}, 10 K {10*kB/EF:.4f}")
print(f"optical phonon {E_LO/e*1e3:.0f} meV, occupation at 10 K "
      f"{1/np.expm1(E_LO/(kB*10)):.1e}")
print("all good")
```

Running it gives:

```
density 3.0e+11 cm^-2, mass 0.067 m_e
Xi 8.0 eV, e14 0.16 C/m^2, eps_r 12.9
mass density 5320 kg/m^3
c11, c12, c44 = 119, 54, 59 GPa
sound speeds L 5134, T 3016 m/s
kF 0.1373, qTF 0.1963 nm^-1
EF 10.72 meV = 124.4 K, vF 2.372e+05 m/s
T_BG: L 10.77 K, T 6.33 K
k_T at 1 K: L 0.0255, T 0.0434 nm^-1
golden rule vs reduced, 0.2 K: max dev 0.05 %
reduced vs power laws, 1 mK: max dev 0.23 %
high-T linear law at 300 K: ratio 0.9999
golden-rule exponents, 0.01 to 0.02 K:
  bare D 5.000, P 3.000
  screened D 6.974, P 4.968
power-law coefficients, rho = C (T/1 K)^n:
  D bare: n=5, C=5.400e-03 ohm
  P bare: n=3, C=6.225e-02 ohm
  D screened: n=7, C=2.792e-03 ohm
  P screened: n=5, C=3.655e-02 ohm
local exponents, thin sheet: T(K) D P | screened D P
   0.01  5.00 3.00 | 6.98 4.98
   0.03  5.00 3.00 | 6.95 4.93
   0.10  5.00 3.00 | 6.84 4.81
   0.30  5.03 3.03 | 6.63 4.61
   1.00  5.35 3.13 | 6.47 4.00
   3.00  3.18 1.85 | 3.29 1.98
  10.00  2.13 1.14 | 2.14 1.16
layer: mean distance 10 nm, b 0.30 nm^-1
screened, with thickness: T(K) rho_D rho_P (ohm) mu(cm2/Vs) n_total
   0.10 2.847e-10 3.715e-07 5.60e+13 4.99
   0.30 5.859e-07 8.149e-05 2.53e+11 4.79
   1.00 1.733e-03 1.795e-02 1.06e+09 3.98
   3.00 2.352e-01 3.101e-01 3.82e+07 2.12
  10.00 1.902e+00 1.486e+00 6.14e+06 1.16
thickness effect, rho(layer)/rho(thin), screened total:
  0.3 K: 1.549
  1.0 K: 1.515
  10.0 K: 0.518
elastic anisotropy, cubic/isotropic prefactor:
  bare: D 1.40, P 0.77
  screened: D 2.43, P 0.71
impurity mobility 1e+07 cm2/Vs: rho 2.081 ohm
mean free path 90.4 um, k_T*path (L, 0.1 K) 230
v/vF: L 0.0216, T 0.0127
kB*T/EF: 1 K 0.0080, 10 K 0.0804
optical phonon 36 meV, occupation at 10 K 7.2e-19
all good
```
